# Exact exchange of a one-subband slab: inferring a Si inversion layer from its potential

## Model and conventions

Electrons move freely along an interface at $z=0$ and occupy one subband with a real, normalised orbital $\xi(z)$. Each of $g$ equivalent spin–valley channels is filled at zero temperature to a circular Fermi disc of radius $k$. The sheet density is $n_s=gk^2/4\pi$ and the density is $n(z)=n_s\xi^2(z)$. Exchange between different channels is left out.

The interaction is $\lambda/r$ with $\lambda=e^2/(4\pi\varepsilon_0\varepsilon)$. One dielectric constant fills all space, so the model has no image charges. With $\varepsilon$ = 11.7 for Si (compiled value at 300 K, Ioffe Institute), $\lambda$ = 123.1 meV nm. Potentials are potential energies of an electron.

For the orbital we take the Fang–Howard form, which vanishes for $z<0$:

$$\xi^2(z)=\tfrac12 b^3z^2e^{-bz}\quad(z\ge0),\qquad \bar z=\int z\,\xi^2dz=3/b .$$

## The problem

The values below are made for the exercise. They stand for an exact-exchange calculation with an unknown energy zero, rounded to a step $\Delta$ = 0.1 meV.

| $i$ | $z_i$ (nm) | exchange potential $v_i$ (meV) |
|---|---|---|
| 1 | 0 | -9.2 |
| 2 | 3 | -12.2 |
| 3 | 20 | 3.9 |

The sheet density is given as 2.0 × 10¹² cm⁻², with an independent standard error of 2%. Find $k$, $b$ and $g$ with their errors.

## The exchange potential

The Fock energy sums over pairs of occupied in-plane wavevectors within each channel. A pair separated by $q$ interacts through $(2\pi\lambda/q)e^{-q|z-z'|}$, the planar Fourier transform of $\lambda/r$. Two Fermi discs displaced by $q=2kx$ overlap in the area $\pi k^2P(x)$, where

$$P(x)=\frac2\pi\left(\arccos x-x\sqrt{1-x^2}\right),\qquad 0\le x\le1 .$$

The exchange energy per area is therefore

$$\frac{E_x}{A}=-\frac{\lambda}{2n_s}\iint n(z)\,n(z')\,W(|z-z'|)\,dz\,dz',\qquad W(d)=2k\int_0^1P(x)\,e^{-2kxd}\,dx .$$

This is an explicit functional of $n(z)$, so the Kohn–Sham exchange potential follows by direct differentiation. A variation at fixed $n_s$ leaves $k$ unchanged and defines the derivative up to a constant $C$:

$$v_x(z)=C-\lambda\int\xi^2(z')\,W(|z-z'|)\,dz' .\tag{1}$$

Integration by parts, with $P'=-(4/\pi)\sqrt{1-x^2}$, gives

$$W(d)=\frac1d\left[1-\frac4\pi\int_0^1\sqrt{1-x^2}\,e^{-2kxd}dx\right]=\frac1d\left[1-\frac{I_1(2kd)-L_1(2kd)}{kd}\right],\tag{2}$$

where $I_1$ and $L_1$ are the modified Bessel and Struve functions. Since $\int_0^1P\,dx=4/3\pi$, we have $W(0)=8k/3\pi$. The potential thus stays finite when the layer shrinks to a sheet.

For $kd\gg1$ the integral in (2) tends to $1/(2kd)$, so $W=1/d-2/(\pi kd^2)+O(d^{-4})$. Expand (1) about the centroid, with $Z=z-\bar z$. The first moment vanishes, and for $kZ\gg1$ and $bZ\gg1$

$$v_x=C-\frac{\lambda}{Z}+\frac{2\lambda}{\pi kZ^2}+O(Z^{-3}).\tag{3}$$

## Inversion

For the Fang–Howard orbital at $z\ge0$, define $S(q,z)=\int\xi^2(z')e^{-q|z-z'|}dz'$. Splitting the integral at $z'=z$ and writing $p(y)=1+y+y^2/2$ gives

$$S=b^3\left[\frac{e^{-qz}-e^{-bz}\,p\big((b-q)z\big)}{(b-q)^3}+\frac{e^{-bz}\,p\big((b+q)z\big)}{(b+q)^3}\right].$$

Equation (1) becomes

$$v_x(z)=C-2k\lambda\int_0^1P(x)\,S(2kx,z)\,dx .\tag{4}$$

The three conditions $v_x(z_i)=v_i$ are equations for $\theta=(k,b,C)$. Their Jacobian $J_{ij}=\partial v_x(z_i)/\partial\theta_j$ has the columns

$$\frac{\partial v_x}{\partial k}=-\frac{8\lambda}{\pi}\int_0^1x\sqrt{1-x^2}\,S\,dx,\qquad \frac{\partial v_x}{\partial b}=-2k\lambda\int_0^1P\,\frac{\partial S}{\partial b}\,dx,\qquad \frac{\partial v_x}{\partial C}=1 .$$

The first follows by writing (4) as an integral over $q$ and using $P(1)=0$. Newton's method, started from $k$ = 0.23 nm⁻¹ and $b$ = 1.1 nm⁻¹, gives $k$ = 0.2507 nm⁻¹, $b$ = 1.198 nm⁻¹ and $C$ = 9.96 meV. The centroid lies at 2.50 nm, and $g=4\pi n_s/k^2$ = 4.00.

## How the errors carry through

To first order, data errors $\delta v$ shift the parameters by $\delta\theta=G\,\delta v$, with $G=J^{-1}$. We treat the rounding errors as independent and uniform on $\pm\Delta/2$, each with variance $\Delta^2/12$. The standard errors and worst-case bounds are then

$$\sigma_j=\frac{\Delta}{\sqrt{12}}\Big(\sum_iG_{ji}^2\Big)^{1/2},\qquad B_j=\frac\Delta2\sum_i|G_{ji}| .$$

In the table, $G_{ji}$ is in the unit of the parameter per meV.

| $\theta_j$ | $G_{j1}$ | $G_{j2}$ | $G_{j3}$ | $\sigma_j$ | $B_j$ |
|---|---|---|---|---|---|
| $k$ (nm⁻¹) | 0.0018 | -0.0154 | 0.0136 | 0.0006 | 0.0015 |
| $b$ (nm⁻¹) | -0.222 | 0.162 | 0.059 | 0.008 | 0.022 |
| $C$ (meV) | 0.155 | -0.169 | 1.015 | 0.030 | 0.067 |

The last column of $J$ consists of ones, so the $k$ and $b$ rows of $G$ sum to zero. An error common to all three values therefore goes entirely into $C$.

For the degeneracy, $\delta g/g=\delta n_s/n_s-2\,\delta k/k$, and hence

$$\frac{\sigma_g}{g}=\sqrt{\Big(\frac{\sigma_{n_s}}{n_s}\Big)^2+\Big(\frac{2\sigma_k}{k}\Big)^2}.$$

This gives $\sigma_g$ = 0.08, with the larger share coming from the density. The inferred $g$ lies within one standard error of 4, which means two valleys with two spins each.

The data were generated from (4) with the assumed values $g$ = 4, $b$ = 1.2 nm⁻¹ and $C$ = 10 meV, for which $k$ = 0.2507 nm⁻¹. The inferred $k$, $b$ and $C$ each recover these model values within $B_j$.

## Why the tail is a poor place to sample

Measured from the interface, the tail (3) reads

$$v_x=C-\frac\lambda z-\frac{\lambda z_0}{z^2}+O(z^{-3}),\qquad z_0=\frac3b-\frac{2}{\pi k}.$$

The $-\lambda/z$ term contains neither $k$ nor $b$, and the next term contains them in the single combination $z_0$. To this order the first two columns of $J$ are both proportional to $z^{-2}$, so $J$ is singular. Separating $k$ from $b$ then rests on the higher terms.

With the full expression (4), the same $\Delta$ and samples at 20, 40 and 80 nm, the linearised $\sigma_k$ is 0.48 nm⁻¹. That is more than a hundred times the error obtained with two of the three samples near the interface.